\section*{The Huang–Rhys Lineshape from a Generating Function}

\section{A first case: one mode at zero temperature}

A deep level in a semiconductor absorbs a photon and passes from electronic state $g$ to electronic state $e$. The charge distribution changes, so the surrounding atoms acquire a new equilibrium position. Let one vibrational coordinate $Q$, which includes the square root of the mass, describe this motion. Take the same frequency $\omega$ in both states:
\begin{align}
H_g&=\tfrac12P^2+\tfrac12\omega^2Q^2,\\
H_e&=E_0+\tfrac12P^2+\tfrac12\omega^2(Q-\Delta Q)^2 .
\end{align}
The zero-point energies are equal, so $E_0$ is the energy between the two lowest levels, the zero-phonon energy.

With $Q=\sqrt{\hbar/2\omega}\,(a+a^\dagger)$, replacing $Q$ by $Q-\Delta Q$ is the same as replacing $a$ by
\begin{equation}
b=a-\sqrt S,\qquad S=\frac{\omega\,\Delta Q^2}{2\hbar}.
\label{S}
\end{equation}
The number $S$ is the Huang--Rhys factor. The energy released when the atoms relax after a vertical transition is $\tfrac12\omega^2\Delta Q^2=S\hbar\omega$, so $S$ is the relaxation energy counted in phonons.

At zero temperature the atoms start in $|0_g\rangle$, where $a|0_g\rangle=0$. Hence $b|0_g\rangle=-\sqrt S\,|0_g\rangle$. The excited levels are $|m_e\rangle=(b^\dagger)^m|0_e\rangle/\sqrt{m!}$, which gives
\begin{equation}
\langle m_e|0_g\rangle=\frac{\langle0_e|b^m|0_g\rangle}{\sqrt{m!}}
=\frac{(-\sqrt S)^m}{\sqrt{m!}}\langle0_e|0_g\rangle .
\end{equation}
The squares must add to one, so $|\langle0_e|0_g\rangle|^2e^{S}=1$ and
\begin{equation}
|\langle m_e|0_g\rangle|^2=e^{-S}\frac{S^m}{m!}.
\label{poisson}
\end{equation}
This is a Poisson law with mean $S$ and variance $S$. The transition without phonons has weight $e^{-S}$. At finite temperature many initial levels contribute, and a generating function sums them all at once.

\section{The lineshape as a time integral}

Assume that the optical matrix element does not depend on $Q$ (the Condon approximation) and that the atoms are in thermal equilibrium in the initial electronic state. Let
\begin{equation}
q=e^{-\hbar\omega/kT},\quad p_n=(1-q)q^n,\quad
N=\frac{q}{1-q}=\frac1{e^{\hbar\omega/kT}-1}.
\end{equation}
The golden rule then gives the normalized absorption lineshape
\begin{equation}
F(E)=\sum_{n,m}p_n|\langle m_e|n_g\rangle|^2\,
\delta\!\left(E-E^e_m+E^g_n\right).
\end{equation}
Its area is one, because the states $|m_e\rangle$ are complete. The factors of photon energy that multiply $F$ in a measured spectrum are treated in Section 6.

Write $\delta(x)=(2\pi\hbar)^{-1}\int dt\,e^{ixt/\hbar}$. Then
\begin{align}
F(E)&=\frac1{2\pi\hbar}\int_{-\infty}^{\infty}dt\,e^{iEt/\hbar}G(t),\\
G(t)&=\sum_{n,m}p_n|\langle m_e|n_g\rangle|^2e^{-i(E^e_m-E^g_n)t/\hbar}\notag\\
&=\mathrm{Tr}\!\left[\rho_g\,e^{iH_gt/\hbar}e^{-iH_et/\hbar}\right].
\label{Gdef}
\end{align}
The last line follows by inserting the complete set $|m_e\rangle$ next to $e^{-iH_et/\hbar}$. The function $G(t)$ is the average of $e^{-iEt/\hbar}$ over the lineshape, so it generates both the line weights and the moments.

\section{Evaluation of the trace}

Define the unitary operator $U=\exp[-\sqrt S(a^\dagger-a)]$. Since $[a,a^\dagger]=1$, it shifts $a$ by a number: $U^\dagger aU=a-\sqrt S$. Therefore $H_e=E_0+U^\dagger H_gU$, and
\begin{equation}
G(t)=e^{-iE_0t/\hbar}\left\langle
e^{iH_gt/\hbar}U^\dagger e^{-iH_gt/\hbar}\,U\right\rangle .
\end{equation}
The average is taken with $\rho_g$. Under $H_g$ the operator $a$ becomes $ae^{-i\theta}$ with $\theta=\omega t$, and $a^\dagger$ becomes $a^\dagger e^{i\theta}$. The product in the average is thus $e^Ae^B$ with
\begin{equation}
A=\sqrt S\,(a^\dagger e^{i\theta}-ae^{-i\theta}),\qquad
B=-\sqrt S\,(a^\dagger-a).
\end{equation}

Their commutator is a number:
\begin{align}
[A,B]&=-S\left(-e^{i\theta}[a^\dagger,a]-e^{-i\theta}[a,a^\dagger]\right)\notag\\
&=-S\left(e^{i\theta}-e^{-i\theta}\right)=-2iS\sin\theta .
\end{align}
For such operators $e^Ae^B=e^{A+B}e^{[A,B]/2}$. The sum is
\begin{equation}
A+B=za^\dagger-z^*a,\qquad z=\sqrt S\,(e^{i\theta}-1),
\end{equation}
with $|z|^2=2S(1-\cos\theta)$. Hence
\begin{equation}
G=e^{-iE_0t/\hbar}\,e^{-iS\sin\theta}\left\langle e^{za^\dagger-z^*a}\right\rangle .
\label{Gmid}
\end{equation}

To find the thermal average, move the annihilation operators to the right. The same rule, applied to $X=za^\dagger$ and $Y=-z^*a$ with $[X,Y]=|z|^2$, gives
\begin{equation}
e^{za^\dagger-z^*a}=e^{-|z|^2/2}e^{za^\dagger}e^{-z^*a}.
\end{equation}
Expand both exponentials. The density operator is diagonal in $n$, so the surviving terms have equal powers of $a^\dagger$ and $a$. Their averages follow from the geometric series:
\begin{align}
\langle a^{\dagger k}a^k\rangle
&=(1-q)\sum_{n\ge k}\frac{n!}{(n-k)!}q^n
=(1-q)q^k\frac{d^k}{dq^k}\frac1{1-q}\notag\\
&=\frac{k!\,q^k}{(1-q)^k}=k!\,N^k .
\end{align}
Therefore
\begin{align}
\left\langle e^{za^\dagger-z^*a}\right\rangle
&=e^{-|z|^2/2}\sum_k\frac{(-|z|^2)^k}{(k!)^2}k!\,N^k\notag\\
&=e^{-|z|^2(N+1/2)}=e^{-S(2N+1)(1-\cos\theta)} .
\end{align}

Insert this in \eqref{Gmid} and write the sine and cosine as exponentials:
\begin{equation}
(2N+1)\cos\theta-i\sin\theta=(N+1)e^{-i\theta}+Ne^{i\theta}.
\end{equation}
The generating function is
\begin{equation}
G(t)=e^{-iE_0t/\hbar}\exp\!\left[-S(2N+1)+S(N+1)e^{-i\omega t}+SNe^{i\omega t}\right].
\label{G}
\end{equation}
The term with $e^{-i\omega t}$ raises the photon energy by one phonon; the term with $e^{i\omega t}$ lowers it by one. Their strengths carry the familiar factors $N+1$ for emission of a phonon and $N$ for absorption.

\section{Line weights and the zero-phonon line}

Expand the two oscillating exponentials in \eqref{G} in powers $j$ and $l$, and collect the terms with $j-l=p$. Each gives a line at $E_0+p\hbar\omega$. For $p\ge0$ its weight is
\begin{align}
W_p&=e^{-S(2N+1)}\sum_{l\ge0}\frac{[S(N+1)]^{p+l}(SN)^l}{(p+l)!\,l!}\notag\\
&=e^{-S(2N+1)}\left(\frac{N+1}{N}\right)^{p/2}
I_p\!\left(2S\sqrt{N(N+1)}\right).
\label{W}
\end{align}
The second line uses the series $I_p(y)=\sum_l(y/2)^{p+2l}/[l!(p+l)!]$ of the modified Bessel function. For negative $p$ the roles of $j$ and $l$ are exchanged, and the same formula holds with $I_{-p}=I_p$. It follows that $W_{-p}=e^{-p\hbar\omega/kT}W_p$. As $T\to0$ only $l=0$ survives, and \eqref{poisson} returns.

The line at $E_0$ needs care. For one discrete mode its weight is
\begin{equation}
W_0=e^{-S(2N+1)}I_0\!\left(2S\sqrt{N(N+1)}\right),
\label{W0}
\end{equation}
and this exceeds $e^{-S(2N+1)}$ at any finite temperature. The two even can have opposite trends. To first order in $N$,
\begin{equation}
W_0\simeq e^{-S}\left[1+S(S-2)N\right],
\end{equation}
so for $S>2$ the line at $E_0$ first grows on heating, while $e^{-S(2N+1)}$ falls.

The exponential alone becomes the zero-phonon weight when the coupling is shared by many modes. Independent modes multiply in $G$, so the exponents add. The probability that no occupation number changes is
\begin{equation}
W_{\rm el}=\prod_k e^{-S_k(2N_k+1)}I_0\!\left(2S_k\sqrt{N_k(N_k+1)}\right).
\end{equation}
For $M$ modes of equal frequency with $S_k=S/M$, use $\ln I_0(y)\simeq y^2/4$ at small $y$:
\begin{equation}
W_{\rm el}\simeq e^{-S(2N+1)}\exp\!\left[\frac{S^2N(N+1)}{M}\right]
\longrightarrow e^{-S(2N+1)} .
\label{M}
\end{equation}
For modes of different frequency the exponent of the correction becomes $\sum_kS_k^2N_k(N_k+1)$. It vanishes for a large crystal if every single $S_k(2N_k+1)$ tends to zero while their sum stays finite.

Equal frequencies do not yet make this weight visible. A quantum taken from one mode and given to another costs no energy, and the total line at $E_0$ still has weight $W_0$. A spread of frequencies separates the two. For a continuous coupling density $S(\omega)$,
\begin{align}
e^{iE_0t/\hbar}G(t)=\exp\int d\omega\,S(\omega)\big[&-(2N+1)\notag\\
&+(N+1)e^{-i\omega t}+Ne^{i\omega t}\big],
\end{align}
where $N$ depends on $\omega$. If $S(\omega)(2N+1)$ is integrable, the oscillating integrals vanish at long times, by the Riemann--Lebesgue lemma. What remains is a constant, whose Fourier transform is a sharp line at $E_0$ of weight
\begin{equation}
Z=\exp\!\left[-\int d\omega\,S(\omega)\,(2N(\omega)+1)\right].
\label{Z}
\end{equation}
This is the sense in which $e^{-S(2N+1)}$ is the zero-phonon weight at finite temperature. If the integral diverges at small $\omega$, $Z$ is zero and no line of zero width remains, though the spectrum can still have a narrow peak at $E_0$.

\section{Mean, variance and skewness}

The cumulants $\kappa_n$ of the lineshape are defined by $\ln G=\sum_n\kappa_n(-it/\hbar)^n/n!$. For one mode, \eqref{G} gives
\begin{equation}
\ln G=-\frac{iE_0t}{\hbar}+S(N+1)(e^{-i\omega t}-1)+SN(e^{i\omega t}-1).
\end{equation}
The $n$th term of $e^{\mp i\omega t}$ is $(\pm\hbar\omega)^n(-it/\hbar)^n/n!$. Reading off the coefficients,
\begin{align}
\kappa_1&=E_0+S\hbar\omega,\label{k1}\\
\kappa_2&=S(\hbar\omega)^2(2N+1)=S(\hbar\omega)^2\coth\frac{\hbar\omega}{2kT},\label{k2}\\
\kappa_3&=S(\hbar\omega)^3 .
\end{align}
The hyperbolic cotangent appears because $2N+1=(e^x+1)/(e^x-1)=\coth(x/2)$ with $x=\hbar\omega/kT$.

The variance has a direct meaning. The vertical energy difference is
\begin{equation}
H_e-H_g=E_0+S\hbar\omega-\omega^2\Delta Q\,Q,
\end{equation}
and $\langle Q^2\rangle=(\hbar/2\omega)(2N+1)$. The variance of this difference is $\omega^4\Delta Q^2\langle Q^2\rangle$, which equals \eqref{k2} by \eqref{S}. The line is broad because the atoms are spread out when the photon arrives and the gap has a slope in $Q$. At low temperature the spread is zero-point motion and $\kappa_2\to S(\hbar\omega)^2$. At high temperature $\coth(x/2)\to2/x$ and $\kappa_2\to2S\hbar\omega kT$, which does not contain $\hbar$, because $S\hbar\omega$ is a classical relaxation energy.

This picture of a static gap fails for the third cumulant. The thermal distribution of $Q$ is symmetric, so the gap has no skewness, yet $\kappa_3=S(\hbar\omega)^3$. The asymmetry comes from the fact that the gap does not commute with $H_g$. Let $V=H_e-H_g-\kappa_1=-\omega^2\Delta Q\,Q$. Since $(H_e-E^g_n-\kappa_1)|n_g\rangle=V|n_g\rangle$, the third central moment is $\langle V^3\rangle+\langle V[H_g,V]\rangle$. The first term is the static one and vanishes. With $[H_g,Q]=-i\hbar P$ and $\langle QP\rangle=i\hbar/2$, the second is $\omega^4\Delta Q^2\hbar^2/2=S(\hbar\omega)^3$.

In units of the width, the skewness is
\begin{equation}
\gamma=\frac{\kappa_3}{\kappa_2^{3/2}}=\frac1{\sqrt S\,(2N+1)^{3/2}} .
\end{equation}
More generally $\kappa_n/\kappa_2^{n/2}$ scales as $S^{1-n/2}$ at fixed temperature. For large $S$ all of these beyond the second vanish, and the envelope tends to a Gaussian with full width at half maximum $2\sqrt{2\ln2}\,\sqrt{\kappa_2}$. This describes the centre of the band and not its far wings: at $T=0$ absorption has no weight below $E_0$, whereas a Gaussian does.

\section{Emission and the Stokes shift}

Suppose the atoms reach equilibrium in state $e$ before a photon is emitted. The reflection $Q\to\Delta Q-Q$ exchanges the two parabolas, apart from the constant $E_0$. Hence $|\langle n_g|m_e\rangle|^2=|\langle n_e|m_g\rangle|^2$. A transition that creates $p$ net phonons has the same weight $W_p$ as in absorption, but the phonons now take their energy from the photon. Emission lines lie at $E_0-p\hbar\omega$, and
\begin{equation}
F_{\rm em}(E_0-\varepsilon)=F_{\rm abs}(E_0+\varepsilon).
\end{equation}
The means are $E_0\pm S\hbar\omega$, so their separation is
\begin{equation}
\Delta_{\rm mean}=2S\hbar\omega
\label{stokes}
\end{equation}
at every temperature in this model. If the frequencies of the two states differ, the reflection symmetry is lost, and with it this derivation.

The separation of the peaks is only near this value. At $T=0$ the ratio $W_p/W_{p-1}=S/p$ shows that the strongest line is at the integer part of $S$; for integer $S$ it is tied with the line before it. For a smooth envelope, let $y=(E-\kappa_1)/\sqrt{\kappa_2}$. To first order in the skewness the inverse transform of $G$ is
\begin{equation}
F\propto e^{-y^2/2}\left[1+\frac{\gamma}{6}(y^3-3y)\right].
\end{equation}
Near $y=0$ the logarithmic derivative is $-y-\gamma/2$, so the maximum is at $y=-\gamma/2$. In energy this is a shift of $-\kappa_3/2\kappa_2$ in absorption, and the opposite in emission. Both peaks move towards $E_0$, and
\begin{equation}
\Delta_{\rm peak}\simeq2S\hbar\omega-\frac{\kappa_3}{\kappa_2} .
\label{peak}
\end{equation}
If further Gaussian broadening is present, its variance is added to $\kappa_2$ here. For a single mode the estimate needs enough broadening to merge the lines, a standard deviation of about $\hbar\omega$ or more. While the lines stay resolved, the maximum sits close to the strongest line and \eqref{peak} does not apply.

Measured spectra carry photon-energy factors as well. For a dipole transition in a medium of constant refractive index, the absorption coefficient is proportional to $EF$ and the rate of emitted photons to $E^3F$. Let $\mu_a$ and $\mu_e$ be the means without these factors, and $\sigma^2=\kappa_2$. The absorption mean becomes $\langle E^2\rangle/\langle E\rangle=\mu_a+\sigma^2/\mu_a$. In emission, $E^3\simeq\mu_e^3[1+3(E-\mu_e)/\mu_e]$ gives a shift of about $3\sigma^2/\mu_e$. Both shifts are upward, and the larger one belongs to emission when $\mu_e<\mu_a$, so the separation of the means shrinks.

\section{A worked example}

Take a model defect with $\hbar\omega=30$ meV, $S=4.5$ and $E_0=1200$ meV. From \eqref{S}, $\Delta Q=\sqrt{2S\hbar/\omega}=1.12$ in units of \AA\ times the square root of the atomic mass unit. The relaxation energy is $4.5\times30=135$ meV. The means are therefore 1335 meV in absorption and 1065 meV in emission, 270 meV apart.

At 300 K, $kT=25.85$ meV, which gives $N=0.456$ and $2N+1=1.913$. The variance is $4.5\times30^2\times1.9127=7746$ meV$^2$, so $\sigma=88.0$ meV. The classical value $2S\hbar\omega kT=6980$ meV$^2$ is 10\% below the full variance. Three temperatures compare as follows.

\begin{center}
\begin{tabular}{lccc}
$T$ (K) & 0 & 100 & 300\\
\hline
$2N+1$ & 1.000 & 1.063 & 1.913\\
$\sigma$ (meV) & 63.6 & 65.6 & 88.0\\
$\gamma$ & 0.471 & 0.430 & 0.178\\
$e^{-S(2N+1)}$ & 0.0111 & 0.0083 & 0.00018\\
$W_0$, one mode & 0.0111 & 0.0149 & 0.0421
\end{tabular}
\end{center}

The last two rows show opposite trends over this range. The expansion to first order in $N$ explains only the start of the growth of $W_0$, not its course at higher temperatures. At 300 K they differ by a factor of 230. Dividing the coupling among $M$ equal modes leaves the total line at $E_0$ at 0.0421, but it lowers the weight for no change in any occupation. That weight, summed from numerically diagonalized oscillators, exceeds $e^{-S(2N+1)}$ by a factor 3.68 for $M=10$, 1.144 for $M=100$ and 1.0013 for $M=10\,000$. Equation \eqref{M} gives $\exp(13.46/100)=1.144$ for $M=100$.

Now spread the same total $S$ over a semicircular band centred at 30 meV with half-width 6 meV. Numerical integration of \eqref{Z} at 300 K gives $Z=1.69\times10^{-4}$, slightly below the single-frequency value $1.83\times10^{-4}$. The reason is that $\coth$ is convex, so its average over a symmetric band exceeds its value at the centre. The ratio $|G|/Z$ oscillates about one with a shrinking amplitude. It is 0.805 after 10 periods of the central frequency (1.4 ps) and reaches 1.40 within half a period of that time. It is 0.993 after 100 periods (14 ps) and stays between 0.993 and 1.010 within half a period of that time. The constant that forms the sharp line is then nearly all that is left. With a single mode, $|G|$ returns to one after every period.

The strongest single-mode line is at $p=4$ at all three temperatures. The strongest absorption and emission lines are thus $8\times30=240$ meV apart, not 270. To obtain a smooth envelope at 300 K, give each line a Gaussian profile of standard deviation 30 meV. A numerical search for the maxima then gives a peak separation of 255.3 meV. Equation \eqref{peak}, with the added variance, gives
\begin{equation}
270-30\times\frac{4.5}{4.5\times1.913+1}=255.9\ \text{meV}.
\end{equation}
For $S=45$ the separation is 2684 meV against $2S\hbar\omega=2700$ meV. At large $S$ the added variance matters little, and by \eqref{peak} the deficit tends to $\kappa_3/\kappa_2=\hbar\omega/(2N+1)$, here $30/1.913=15.7$ meV. This limit does not depend on $S$, so the relative size of the deficit falls as $S$ grows. It is near half a phonon only because $2N+1$ is close to 2 for this mode at 300 K; at $T=0$ it would be a whole phonon.

The Gaussian with the same mean and variance has a full width at half maximum of 207 meV at 300 K, compared with 150 meV at 0 K. At 300 K its largest deviation from the line weights, relative to the largest weight, is 4.4\% for $S=4.5$ and 1.3\% for $S=45$.

Finally, the factor $E$ moves the absorption mean up by $7746/1335=5.8$ meV. For emission the estimate is $3\times7746/1065=21.8$ meV, and the full sum over lines gives 21.2 meV. The separation of the means becomes $270+5.8-21.2=254.6$ meV. In this example the photon-energy factors thus lower the separation of the means by about as much as the skewness lowers the separation of the peaks. For the peaks the two effects add: with both factors and the 30 meV broadening, the maxima are 239 meV apart. A value of $S$ taken from a measured shift should state which separation was used and whether these factors were divided out.

Numerical values quoted here were computed with a short program.
